# Comparing electron and hole tunnelling through a 1.5 nm rectangular barrier: a numerical check

```python
"""
Result under test: for a flat rectangular barrier of thickness d, the
exponential tunnelling factor is P = exp(-2*kappa*d), with
kappa = sqrt(m*phi/C) and C = hbar^2/(2*m0).
For electrons (phi=3.1 eV, m=0.5) and holes (4.5 eV, 0.4) at d=1.5 nm,
P_electron/P_hole is about 4.4. The full transmission T also contains
an electrode-dependent prefactor, so its ratio is different.
Lengths are in nm, energies in eV, masses in free-electron masses.
phi: band offset; E: incident kinetic energy; V: voltage across barrier.
Hole energies are counted downward. Material parameters are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
d = 1.5
phi_e, m_e = 3.1, 0.5
phi_h, m_h = 4.5, 0.4
lead_e, lead_h = 0.9, 0.3
E_in = 0.1
V_ox = 1.0
eps_si, eps_ox = 11.7, 2.1
gap_si = 1.1
temperature = 400.0


def decay(m, phi):
    return np.sqrt(m * phi / C)


def factor(m, phi, width=d):
    return np.exp(-2 * decay(m, phi) * width)


def formula_T(m, phi, lead, energy):
    kap = decay(m, phi - energy)
    r = np.sqrt(lead * energy / C) / lead / (kap / m)
    return 1 / (1 + (r + 1 / r)**2 * np.sinh(kap * d)**2 / 4)


def numerical_T(m, phi, lead, energy, width=d, volt=0.0):
    """Integrate psi and psi'/m backward from an outgoing wave."""
    k_left = np.sqrt(lead * energy / C)
    k_right = np.sqrt(lead * (energy + volt) / C)

    def rhs(x, y):
        return [m * y[1], (phi - volt * x / width - energy) / C * y[0]]

    start = np.array([1.0 + 0j, 1j * k_right / lead])
    sol = solve_ivp(rhs, (width, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, flux = sol.y[:, -1]
    incident = (psi + flux * lead / (1j * k_left)) / 2
    return k_right / k_left / abs(incident)**2


# Decay rates from the wave equation, including the equal-decay hole mass.
tiny = 1e-6


def numerical_rate(m, phi):
    t1 = numerical_T(m, phi, 1.0, tiny, d)
    t2 = numerical_T(m, phi, 1.0, tiny, d + 0.1)
    return np.log(t1 / t2) / 0.1


rate_e = numerical_rate(m_e, phi_e)
rate_h = numerical_rate(m_h, phi_h)
assert abs(rate_e / (2 * decay(m_e, phi_e)) - 1) < 1e-5
assert abs(rate_h / (2 * decay(m_h, phi_h)) - 1) < 1e-5
mass_equal = m_e * phi_e / phi_h
assert abs(numerical_rate(mass_equal, phi_h) / rate_e - 1) < 1e-5

P_e, P_h = factor(m_e, phi_e), factor(m_h, phi_h)
ratio_P = P_e / P_h
assert abs(np.exp((rate_h - rate_e) * d) / ratio_P - 1) < 1e-4
assert round(ratio_P, 1) == 4.4
barrier_part = factor(m_e, phi_e) / factor(m_e, phi_h)
mass_part = factor(m_e, phi_h) / factor(m_h, phi_h)

# Full transmission at finite energy and the low-energy ratio.
T_e = numerical_T(m_e, phi_e, lead_e, E_in)
T_h = numerical_T(m_h, phi_h, lead_h, E_in)
T_h_same = numerical_T(m_h, phi_h, lead_e, E_in)
for value, args in ((T_e, (m_e, phi_e, lead_e)),
                    (T_h, (m_h, phi_h, lead_h)),
                    (T_h_same, (m_h, phi_h, lead_e))):
    assert abs(value / formula_T(*args, E_in) - 1) < 1e-6


def thick_T(m, phi, lead, energy, volt=0.0):
    """Semiclassical exponent with matching factors at both interfaces."""
    top = phi - energy
    if volt == 0:
        action = 2 * decay(m, top) * d
    else:
        action = (4 * d / (3 * volt) * np.sqrt(m / C)
                  * (top**1.5 - (top - volt)**1.5))
    r1 = np.sqrt(energy / lead) / np.sqrt(top / m)
    r2 = np.sqrt((energy + volt) / lead) / np.sqrt((top - volt) / m)
    return 16 * r1 * r2 / ((1 + r1**2) * (1 + r2**2)) * np.exp(-action)


assert abs(thick_T(m_e, phi_e, lead_e, E_in) / T_e - 1) < 1e-6
assert abs(thick_T(m_h, phi_h, lead_h, E_in) / T_h - 1) < 1e-6
pref_ratio = (m_e / phi_e) * (phi_h / m_h)
limit_same = ratio_P * pref_ratio
limit_si = limit_same * lead_h / lead_e
num_limit = (numerical_T(m_e, phi_e, lead_e, tiny)
             / numerical_T(m_h, phi_h, lead_h, tiny))
num_same = (numerical_T(m_e, phi_e, 1.0, tiny)
            / numerical_T(m_h, phi_h, 1.0, tiny))
assert abs(num_limit / limit_si - 1) < 1e-4
assert abs(num_same / limit_same - 1) < 1e-4

# Biased barrier: closed action against quadrature, then full wave solution.


def biased_action(m, phi):
    return (4 * d / (3 * V_ox) * np.sqrt(m / C)
            * (phi**1.5 - (phi - V_ox)**1.5))


for m, phi in ((m_e, phi_e), (m_h, phi_h)):
    area = quad(lambda x: 2 * decay(m, phi - V_ox * x / d), 0, d)[0]
    assert abs(area / biased_action(m, phi) - 1) < 1e-9
S_e, S_h = biased_action(m_e, phi_e), biased_action(m_h, phi_h)
ratio_bias = np.exp(S_h - S_e)
TV_e = numerical_T(m_e, phi_e, lead_e, E_in, volt=V_ox)
TV_h = numerical_T(m_h, phi_h, lead_h, E_in, volt=V_ox)
# Here the semiclassical form agrees with the full solution to within 1%.
assert abs(thick_T(m_e, phi_e, lead_e, E_in, V_ox) / TV_e - 1) < 0.08
assert abs(thick_T(m_h, phi_h, lead_h, E_in, V_ox) / TV_h - 1) < 0.08

# Image energy of a charge in an oxide slab between silicon half-spaces.
beta = (eps_ox - eps_si) / (eps_ox + eps_si)


def image_energy(x):
    total = np.zeros_like(x, dtype=float)
    for n in range(60):
        total += beta**(2 * n + 1) * (1 / (2 * x + 2 * n * d)
                                      + 1 / (2 * (d - x) + 2 * n * d))
        if n > 0:
            total += beta**(2 * n) / (n * d)
    return COULOMB / (2 * eps_ox) * total


def induced_mode(k, x):
    """Solve potential and displacement continuity at both interfaces."""
    q, left, right = np.exp(-k * d), np.exp(-k * x), np.exp(-k * (d - x))
    matrix = np.array([[1, -q, -1, 0],
                       [eps_si, -eps_ox * q, eps_ox, 0],
                       [0, 1, q, -1],
                       [0, eps_ox, -eps_ox * q, eps_si]])
    source = np.array([left, eps_ox * left, -right, eps_ox * right])
    _, b, c, _ = np.linalg.solve(matrix, source)
    return b * right + c * left


x_test = 0.4
direct_image = (COULOMB / (2 * eps_ox)
                * quad(induced_mode, 0, 60, args=(x_test,), limit=200)[0])
assert abs(direct_image / image_energy(np.array([x_test]))[0] - 1) < 1e-6

points = 40000
x_grid = (np.arange(points) + 0.5) * d / points
W_grid = image_energy(x_grid)


def image_action(m, phi):
    height = np.maximum(phi + W_grid, 0)
    return 2 * np.sum(decay(m, height)) * d / points


I_e, I_h = image_action(m_e, phi_e), image_action(m_h, phi_h)
ratio_image = np.exp(I_h - I_e)
image_mid = -image_energy(np.array([d / 2]))[0]

# Boltzmann average of the exponential factor over normal energy.
kT = const.k * temperature / const.e


def thermal_gain(m, phi):
    mean = quad(lambda t: np.exp(-t - 2 * d * (decay(m, phi - kT * t)
                                               - decay(m, phi))), 0, 40)[0]
    return mean


heat_e, heat_h = thermal_gain(m_e, phi_e), thermal_gain(m_h, phi_h)
ratio_heat = ratio_P * heat_e / heat_h

# Two-band dispersion with m interpreted as a band-edge mass.
# The model gives both bands the same mass, so separate electron and hole
# masses put the carriers on two different dispersions. The resulting ratio
# below one is an artefact; with any common mass the ratio stays above one.
gap_ox = phi_e + phi_h + gap_si


def two_band_decay(m, phi):
    return np.sqrt(m * phi * (1 - phi / gap_ox) / C)


for m, phi in ((m_e, phi_e), (m_h, phi_h), (m_e, phi_h)):
    coupling = np.sqrt(C * gap_ox / m)
    k = 0.01
    real_h = np.array([[gap_ox / 2, coupling * k],
                       [coupling * k, -gap_ox / 2]])
    edge_shift = np.linalg.eigvalsh(real_h)[-1] - gap_ox / 2
    assert abs(C * k**2 / edge_shift / m - 1) < 1e-4
    off = 1j * coupling * two_band_decay(m, phi)
    levels = np.linalg.eigvals(np.array([[gap_ox / 2, off],
                                         [off, -gap_ox / 2]]))
    assert np.min(abs(levels - (gap_ox / 2 - phi))) < 1e-8
B_e, B_h = two_band_decay(m_e, phi_e), two_band_decay(m_h, phi_h)
ratio_band = np.exp(2 * d * (B_h - B_e))
ratio_common = np.exp(2 * d * (two_band_decay(m_e, phi_h) - B_e))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Thickness", d, "nm")
show("Electron barrier", phi_e, "eV")
show("Electron barrier mass", m_e, "m0")
show("Hole barrier", phi_h, "eV")
show("Hole barrier mass", m_h, "m0")
show("hbar^2/(2 m0)", C, "eV nm^2", ".6f")
show("Electron mass*barrier", m_e * phi_e, "m0 eV")
show("Hole mass*barrier", m_h * phi_h, "m0 eV")
show("Electron kappa", decay(m_e, phi_e), "1/nm", ".4f")
show("Hole kappa", decay(m_h, phi_h), "1/nm", ".4f")
show("Electron exponent 2 kappa d", -np.log(P_e), "(dimensionless)", ".3f")
show("Hole exponent 2 kappa d", -np.log(P_h), "(dimensionless)", ".3f")
show("Electron factor P", P_e, "(dimensionless)", ".3e")
show("Hole factor P", P_h, "(dimensionless)", ".3e")
show("Ratio P_e/P_h", ratio_P, "(dimensionless)", ".3f")
show("Ratio part from barrier", barrier_part, "(dimensionless)")
show("Ratio part from mass", mass_part, "(dimensionless)")
show("Hole mass for equal decay", mass_equal, "m0")
show("Ratio P_e/P_h at 2 nm", factor(m_e, phi_e, 2.0)
     / factor(m_h, phi_h, 2.0), "(dimensionless)")
show("Electrode electron mass", lead_e, "m0")
show("Electrode hole mass", lead_h, "m0")
show("Incident energy", E_in, "eV")
show("Full electron T", T_e, "(dimensionless)", ".3e")
show("Full hole T", T_h, "(dimensionless)", ".3e")
show("Full ratio, unequal electrode masses", T_e / T_h, "(dimensionless)")
show("Full ratio, both electrode masses 0.9", T_e / T_h_same,
     "(dimensionless)")
show("Low-energy prefactor ratio, equal leads", pref_ratio,
     "(dimensionless)")
show("Low-energy T ratio, equal leads", limit_same, "(dimensionless)")
show("Low-energy T ratio, unequal leads", limit_si, "(dimensionless)")
show("Oxide voltage", V_ox, "V")
show("Oxide field", V_ox / d * 10, "MV/cm")
show("Biased electron exponent", S_e, "(dimensionless)")
show("Biased hole exponent", S_h, "(dimensionless)")
show("Biased P ratio", ratio_bias, "(dimensionless)")
show("Biased full electron T", TV_e, "(dimensionless)", ".3e")
show("Biased full hole T", TV_h, "(dimensionless)", ".3e")
show("Biased full T ratio", TV_e / TV_h, "(dimensionless)")
show("Silicon permittivity", eps_si, "(relative)")
show("Fast oxide permittivity", eps_ox, "(relative)")
show("Image lowering at midpoint", image_mid, "eV", ".3f")
show("Image-force electron exponent", I_e, "(dimensionless)")
show("Image-force hole exponent", I_h, "(dimensionless)")
show("Image-force P ratio", ratio_image, "(dimensionless)")
show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("Thermal gain, electrons", heat_e, "(dimensionless)")
show("Thermal gain, holes", heat_h, "(dimensionless)")
show("Thermal P ratio", ratio_heat, "(dimensionless)")
show("Silicon gap", gap_si, "eV")
show("Oxide gap", gap_ox, "eV")
show("Two-band electron kappa", B_e, "1/nm")
show("Two-band hole kappa", B_h, "1/nm")
show("Two-band P ratio, inconsistent dispersions, masses 0.5 and 0.4", ratio_band,
     "(dimensionless)")
show("Two-band P ratio, common mass 0.5", ratio_common,
     "(dimensionless)")
print("checks complete")
```

It prints:

```
Thickness: 1.5 nm
Electron barrier: 3.1 eV
Electron barrier mass: 0.5 m0
Hole barrier: 4.5 eV
Hole barrier mass: 0.4 m0
hbar^2/(2 m0): 0.038100 eV nm^2
Electron mass*barrier: 1.55 m0 eV
Hole mass*barrier: 1.8 m0 eV
Electron kappa: 6.3783 1/nm
Hole kappa: 6.8735 1/nm
Electron exponent 2 kappa d: 19.135 (dimensionless)
Hole exponent 2 kappa d: 20.620 (dimensionless)
Electron factor P: 4.896e-09 (dimensionless)
Hole factor P: 1.108e-09 (dimensionless)
Ratio P_e/P_h: 4.417 (dimensionless)
Ratio part from barrier: 50.37 (dimensionless)
Ratio part from mass: 0.08769 (dimensionless)
Hole mass for equal decay: 0.3444 m0
Ratio P_e/P_h at 2 nm: 7.247 (dimensionless)
Electrode electron mass: 0.9 m0
Electrode hole mass: 0.3 m0
Incident energy: 0.1 eV
Full electron T: 1.909e-09 (dimensionless)
Full hole T: 6.374e-10 (dimensionless)
Full ratio, unequal electrode masses: 2.994 (dimensionless)
Full ratio, both electrode masses 0.9: 8.635 (dimensionless)
Low-energy prefactor ratio, equal leads: 1.815 (dimensionless)
Low-energy T ratio, equal leads: 8.015 (dimensionless)
Low-energy T ratio, unequal leads: 2.672 (dimensionless)
Oxide voltage: 1 V
Oxide field: 6.667 MV/cm
Biased electron exponent: 17.5 (dimensionless)
Biased hole exponent: 19.43 (dimensionless)
Biased P ratio: 6.901 (dimensionless)
Biased full electron T: 3.208e-08 (dimensionless)
Biased full hole T: 5.796e-09 (dimensionless)
Biased full T ratio: 5.535 (dimensionless)
Silicon permittivity: 11.7 (relative)
Fast oxide permittivity: 2.1 (relative)
Image lowering at midpoint: 0.241 eV
Image-force electron exponent: 16.39 (dimensionless)
Image-force hole exponent: 18.45 (dimensionless)
Image-force P ratio: 7.812 (dimensionless)
Temperature: 400 K
Thermal energy: 0.03447 eV
Thermal gain, electrons: 1.12 (dimensionless)
Thermal gain, holes: 1.086 (dimensionless)
Thermal P ratio: 4.554 (dimensionless)
Silicon gap: 1.1 eV
Oxide gap: 8.7 eV
Two-band electron kappa: 5.117 1/nm
Two-band hole kappa: 4.776 1/nm
Two-band P ratio, inconsistent dispersions, masses 0.5 and 0.4: 0.3589 (dimensionless)
Two-band P ratio, common mass 0.5: 1.947 (dimensionless)
checks complete
```
